# Why a narrow in-plane region can invert a racetrack domain: a numerical check

```python
"""
Result under test: with an easy-plane region in a perpendicular track, opposite outer
domains lie below the uniform parallel state in energy if pi*D > E1(w); a driven
chiral wall can then replace the held wall,
which leaves as the output wall, so that the output is the inverse of the input.
Energy per cross-section: integral of A*theta'^2 + K(x)*sin(theta)^2 - D*theta'.
m = (-sin(theta), 0, cos(theta)); K(x) = K_OUT outside, -K_IN inside the width w.
A exchange stiffness, D interfacial DMI, E_N energy of N half-turns without DMI.
f = hbar*spin_hall*J/(2*e*t): force density along theta from damping-like torque.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.linalg import eigvalsh_tridiagonal

A, K_OUT, K_IN, D = 16e-12, 1.5e5, 0.5e5, 1.8e-3
MS, T_FILM, W, TRACK = 1.0e6, 1.5e-9, 10e-9, 200e-9
WIDE, WIDE_D = 30e-9, 1.6e-3
SPIN_HALL, LENGTH = 0.15, 500e-9
DELTA = np.sqrt(A / K_OUT)
WALL0 = 4 * np.sqrt(A * K_OUT)
FORCE_PER_J = sc.hbar * SPIN_HALL / (2 * sc.e * T_FILM)
GAMMA = sc.physical_constants["electron gyromag. ratio"][0]


# ---------- energies from the first integral ----------
def inside_integral(theta_b, turns, power):
    c = (K_OUT + K_IN) * np.sin(theta_b) ** 2
    end = turns * np.pi / 2
    cuts = [theta_b, end]
    if theta_b < np.pi / 2 < end:
        cuts = [theta_b, np.pi / 2, end]

    def integrand(a):
        return (c - K_IN * np.sin(a) ** 2) ** power

    return sum(quad(integrand, p, q, limit=200)[0] for p, q in zip(cuts, cuts[1:]))


def held_turns(turns, width):
    """Edge angle and energy without DMI, from quadrature."""
    low = np.arcsin(np.sqrt(K_IN / (K_OUT + K_IN))) + 1e-4
    high = np.pi / 2 - 1e-9 if turns == 1 else np.pi - low

    def mismatch(b):
        return (2 * np.sqrt(A) * inside_integral(b, turns, -0.5) - width) * 1e9

    b = brentq(mismatch, low, high)
    c = (K_OUT + K_IN) * np.sin(b) ** 2
    energy = (WALL0 * (1 - np.cos(b))
              + 4 * np.sqrt(A) * inside_integral(b, turns, 0.5) - c * width)
    return b, energy


theta_b, E1 = held_turns(1, W)
_, E1_wide = held_turns(1, WIDE)
_, E2_wide = held_turns(2, WIDE)
preference = np.pi * D - E1
free_wall = WALL0 - np.pi * D
w_low = brentq(lambda w: (held_turns(1, w)[1] - np.pi * D) * 1e3, 1e-9, W)
w_uniform = 2 * np.sqrt(A / K_IN) * np.arctan(np.sqrt(K_OUT / K_IN))


# ---------- direct minimization and overdamped planar motion ----------
class Grid:
    def __init__(self, dx):
        self.dx, self.n = dx, int(round(LENGTH / dx))
        self.x = (np.arange(self.n) - self.n / 2 + 0.5) * dx
        lap = 2 * np.eye(self.n) - np.eye(self.n, k=1) - np.eye(self.n, k=-1)
        lap[0, 0] = lap[-1, -1] = 1
        self.s = 0.4 / K_OUT
        self.inv = np.linalg.inv(np.eye(self.n) + self.s * 2 * A * lap / dx**2)

    def anisotropy(self, width):
        return np.where(np.abs(self.x) < width / 2, -K_IN, K_OUT)

    def wall(self, x0):
        return 2 * np.arctan(np.exp((self.x - x0) / DELTA))

    def flow(self, theta, width, f, steps, symmetric_turns=None):
        k = self.anisotropy(width)
        for _ in range(steps):
            theta = self.inv @ (theta - self.s * (k * np.sin(2 * theta) + f))
            if symmetric_turns is not None:
                theta = 0.5 * (theta + symmetric_turns * np.pi - theta[::-1])
        return theta

    def energy(self, theta, width):
        return (A * np.sum(np.diff(theta) ** 2) / self.dx
                + np.sum(self.anisotropy(width) * np.sin(theta) ** 2) * self.dx)


fine, coarse = Grid(1e-9), Grid(2.5e-9)


def minimized(turns, width):
    start = turns * np.pi / 2 * (1 + np.tanh(fine.x / 18e-9))
    theta = fine.flow(start, width, 0.0, 2000, turns)
    return theta, fine.energy(theta, width)


profile, E1_grid = minimized(1, W)
_, E2_grid = minimized(2, WIDE)
# second-order grid error is below one per cent at this spacing
assert abs(E1_grid - E1) < 0.01 * WALL0
assert abs(E2_grid - E2_wide) < 0.01 * WALL0
below = 2e-9 * np.floor((w_low * 1e9 - 0.5) / 2)
above = 2e-9 * np.ceil((w_low * 1e9 + 0.5) / 2)
assert minimized(1, below)[1] > np.pi * D > minimized(1, above)[1]


def softest_mode(width):
    diag = 2 * fine.anisotropy(width) + 4 * A / fine.dx**2
    off = np.full(fine.n - 1, -2 * A / fine.dx**2)
    return eigvalsh_tridiagonal(diag, off, select="i", select_range=(0, 0))[0]


assert softest_mode(w_uniform - 1.5e-9) > 0 > softest_mode(w_uniform + 1.5e-9)
assert W < w_uniform and preference > 0 and free_wall > 0


def first_wall_leaves(f, walls):
    theta = coarse.wall(0.0)
    if walls == 2:
        theta = theta + coarse.wall(-100e-9)
    theta = coarse.flow(theta, W, f, 4000)
    return theta[-20] < walls * np.pi - np.pi / 2


def threshold(walls):
    low, high = 0.0, 1.1 * (K_OUT + K_IN) / np.pi
    for _ in range(10):
        mid = (low + high) / 2
        if first_wall_leaves(mid, walls):
            high = mid
        else:
            low = mid
    return (low + high) / 2


f1, f2 = threshold(1), threshold(2)
# allowance for the lattice spacing and the bisection interval
assert f1 < 1.02 * (K_OUT + K_IN) / np.pi
assert f2 < 1.02 * (K_OUT + K_IN) / (2 * np.pi)
assert f2 < f1
pushed = fine.flow(profile, W, 0.5 * f1, 4000)
sin2_left = np.sin(np.interp(-W / 2, fine.x, pushed)) ** 2
sin2_right = np.sin(np.interp(W / 2, fine.x, pushed)) ** 2
edge_force = (K_OUT + K_IN) * (sin2_right - sin2_left)
assert abs(edge_force / (np.pi * 0.5 * f1) - 1) < 0.01
planar = coarse.flow(coarse.wall(0) + coarse.wall(-100e-9), W, (f1 + f2) / 2, 6000)
assert np.cos(planar[20]) > 0.7 and np.cos(planar[-20]) < -0.7
assert abs(planar[-20] - planar[20] - np.pi) < 0.05


# ---------- three-component LLG motion ----------
def cross(a, b):
    out = np.empty_like(a)
    out[0] = a[1] * b[2] - a[2] * b[1]
    out[1] = a[2] * b[0] - a[0] * b[2]
    out[2] = a[0] * b[1] - a[1] * b[0]
    return out


PROBE = int(np.argmin(abs(coarse.x - 70e-9)))


def llg(m, dmi, current, damping, widths, steps, dt=0.5e-12):
    """Rows are separate tracks; end spins are fixed; spin polarization is -y.
    Also returns the lowest m_z seen at a probe point on the output side."""
    dx = coarse.dx
    c_ex = 2 * A / (MS * dx**2)
    c_dmi = np.asarray(dmi)[:, None] / (MS * dx)
    c_ani = 2 * np.array([coarse.anisotropy(w) for w in widths]) / MS
    b_sot = FORCE_PER_J * np.asarray(current)[:, None] / MS
    alpha = np.asarray(damping)[:, None]
    rate = GAMMA / (1 + alpha**2)
    lowest = m[2, :, PROBE].copy()

    def velocity(m):
        b = np.zeros_like(m)
        b[:, :, 1:-1] = c_ex * (m[:, :, 2:] + m[:, :, :-2])
        b[0, :, 1:-1] += c_dmi * (m[2, :, 2:] - m[2, :, :-2])
        b[2, :, 1:-1] -= c_dmi * (m[0, :, 2:] - m[0, :, :-2])
        b[0] += b_sot * m[2]
        b[2] += c_ani * m[2] - b_sot * m[0]
        torque = cross(m, b)
        v = -rate * (torque + alpha * cross(m, torque))
        v[:, :, 0] = 0
        v[:, :, -1] = 0
        return v

    for step in range(steps):
        v1 = velocity(m)
        v2 = velocity(m + 0.5 * dt * v1)
        v3 = velocity(m + 0.5 * dt * v2)
        v4 = velocity(m + dt * v3)
        m = m + dt / 6 * (v1 + 2 * (v2 + v3) + v4)
        m /= np.sqrt(m[0] ** 2 + m[1] ** 2 + m[2] ** 2)
        if step % 20 == 0:
            lowest = np.minimum(lowest, m[2, :, PROBE])
    return m, lowest


def full_energy(m):
    dx = coarse.dx
    exchange = A * np.sum(np.diff(m, axis=1) ** 2) / dx
    anisotropy = np.sum(coarse.anisotropy(W) * (1 - m[2] ** 2)) * dx
    dmi = D * np.sum(m[2, :-1] * m[0, 1:] - m[0, :-1] * m[2, 1:])
    return exchange + anisotropy + dmi


# Opposite domains start with a Bloch wall, so DMI must choose the chirality.
rng = np.random.default_rng(4)
start = np.zeros((3, 2, coarse.n))
start[1, 0], start[2, 0] = np.sin(coarse.wall(0)), np.cos(coarse.wall(0))
start[2, 1] = 1
start[:, :, 1:-1] += 0.1 * rng.standard_normal((3, 2, coarse.n - 2))
start /= np.sqrt(np.sum(start**2, axis=0))
rest, _ = llg(start, [D, D], [0, 0], [1.0, 1.0], [W, W], 3200)
E_opposite, E_parallel = full_energy(rest[:, 0]), full_energy(rest[:, 1])
mx_center = np.mean(rest[0, 0, coarse.n // 2 - 1:coarse.n // 2 + 1])
assert mx_center < -0.9
# 0.1 mJ/m2 allows for the coarser lattice of the LLG calculation
assert abs(E_opposite - (E1 - np.pi * D)) < 1e-4
assert abs(E_parallel) < 1e-4 and E_opposite < E_parallel

STEPS, DT = 7000, 0.5e-12
in_zone = (coarse.x > -50e-9) & (coarse.x < -30e-9)
out_zone = (coarse.x > 50e-9) & (coarse.x < 90e-9)


def two_walls(width):
    theta = coarse.flow(coarse.wall(0) + coarse.wall(-80e-9), width, 0.0, 300)
    return np.array([-np.sin(theta), np.zeros(coarse.n), np.cos(theta)])


def levels(m):
    return m[2][:, in_zone].mean(axis=1), m[2][:, out_zone].mean(axis=1)


def is_inverted(before, after):
    (in0, out0), (in1, out1) = levels(before), levels(after)
    return (in0 * in1 < -0.5) & (out0 * out1 < -0.5) & (in1 * out1 < -0.5)


dampings = np.array([0.3, 0.5, 1.0])
scan = np.array([0.7, 0.8, 0.9, 1.0, 1.2, 1.4]) * 1e12
wide_scan = np.array([0.8, 1.0, 1.4]) * 1e12
n_main, n_wide = len(dampings) * len(scan), len(wide_scan)
row_j = np.append(np.tile(scan, len(dampings)), wide_scan)
row_alpha = np.append(np.repeat(dampings, len(scan)), np.full(n_wide, 0.3))
row_w = [W] * n_main + [WIDE] * n_wide
row_d = [D] * n_main + [WIDE_D] * n_wide
narrow_start, wide_start = two_walls(W), two_walls(WIDE)
m0 = np.stack([narrow_start] * n_main + [wide_start] * n_wide, axis=1)
final, lowest = llg(m0, row_d, row_j, row_alpha, row_w, STEPS, DT)
inverted = is_inverted(m0, final)


def outcome(i):
    if inverted[i]:
        return "I"
    if lowest[i] < -0.5:
        return "P"
    return "U" if final[2, i].min() > 0 else "N"


codes = [outcome(i) for i in range(len(row_j))]
table = inverted[:n_main].reshape(len(dampings), len(scan))
assert table.any()
best = int(np.argmax(table.any(axis=1)))
working = scan[table[best]]
alpha_use, J_use = dampings[best], working[len(working) // 2]

# Same working point: reversed logic input, then the first input without DMI.
check0 = np.stack([narrow_start * -1, narrow_start], axis=1)
check1, _ = llg(check0, [D, 0.0], [J_use] * 2, [alpha_use] * 2, [W] * 2, STEPS, DT)
check_inverted = is_inverted(check0, check1)
assert check_inverted[0]
assert not check_inverted[1]

# ---------- sizes of neglected effects ----------
mx, mz = -np.sin(profile), np.cos(profile)
fx = np.fft.fft(np.concatenate([mx, -mx]))
fz = np.fft.fft(np.concatenate([mz, -mz]))
kt = np.abs(2 * np.pi * np.fft.fftfreq(2 * fine.n, fine.dx)) * T_FILM
g = np.ones_like(kt)
g[kt > 0] = -np.expm1(-kt[kt > 0]) / kt[kt > 0]
dipolar = (0.5 * sc.mu_0 * MS**2 * fine.dx / (2 * fine.n)
           * np.sum((1 - g) * (abs(fx) ** 2 - abs(fz) ** 2)) / 2)
weaker_dmi = 0.2 * D * (np.pi - 2 * theta_b)
gate_energy = preference * T_FILM * TRACK
RHO, HEAT_CAPACITY, METAL, TEMPERATURE = 3e-7, 3e6, 5e-9, 300.0
heating = RHO * J_use**2 / HEAT_CAPACITY * 1e-9
oersted = sc.mu_0 * J_use * METAL / 2


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"A {A*1e12:.0f} pJ/m; K {K_OUT/1e6:.2f}, k {K_IN/1e6:.2f} MJ/m3")
print(f"D {D*1e3:.1f} mJ/m2; Ms {MS/1e6:.1f} MA/m; film {T_FILM*1e9:.1f} nm")
print(f"region {W*1e9:.0f} nm; track {TRACK*1e9:.0f} nm; spin Hall {SPIN_HALL:.2f}")
show("wall width parameter sqrt(A/K)", DELTA * 1e9, "nm", 2)
show("wall energy without DMI 4sqrt(AK)", WALL0 * 1e3, "mJ/m2")
show("DMI gain of a half-turn pi*D", np.pi * D * 1e3, "mJ/m2")
show("free-wall energy with DMI", free_wall * 1e3, "mJ/m2")
show("critical DMI of plain track 4sqrt(AK)/pi", WALL0 / np.pi * 1e3, "mJ/m2")
show("edge angle theta_b", np.degrees(theta_b), "degrees", 2)
show("E1, quadrature", E1 * 1e3, "mJ/m2")
show("E1, grid minimum", E1_grid * 1e3, "mJ/m2")
show("E2 of 30 nm region, quadrature", E2_wide * 1e3, "mJ/m2")
show("E2 of 30 nm region, symmetric grid minimum", E2_grid * 1e3, "mJ/m2")
show("30 nm contact energy E2-E1-4sqrt(AK)", (E2_wide - E1_wide - WALL0) * 1e3, "mJ/m2")
show("preference for opposite domains", preference * 1e3, "mJ/m2")
show("opposite state, 3-component energy", E_opposite * 1e3, "mJ/m2")
show("parallel state, 3-component energy", E_parallel * 1e3, "mJ/m2")
show("mean m_x of the two cells beside the center, up on left and down on right", mx_center, "(no unit)")
show("parallel minus (held + emitted wall)", (preference - free_wall) * 1e3, "mJ/m2")
show("lower width for opposite preference", w_low * 1e9, "nm", 2)
show("width limit of uniform parallel state", w_uniform * 1e9, "nm", 2)
show("in-plane twist estimate pi^2*A/w", np.pi**2 * A / W * 1e3, "mJ/m2")
show("edge-force identity, left side pi*f", np.pi * 0.5 * f1 / 1e3, "kJ/m3")
show("edge-force identity, right side", edge_force / 1e3, "kJ/m3")
show("single-wall threshold f1", f1 / 1e3, "kJ/m3", 2)
show("two-wall threshold f2", f2 / 1e3, "kJ/m3", 2)
show("upper bound on f1", (K_OUT + K_IN) / np.pi / 1e3, "kJ/m3", 2)
show("upper bound on f2", (K_OUT + K_IN) / (2 * np.pi) / 1e3, "kJ/m3", 2)
show("planar lower current J2", f2 / FORCE_PER_J / 1e12, "10^12 A/m2")
show("planar upper current J1", f1 / FORCE_PER_J / 1e12, "10^12 A/m2")
print(f"LLG outcomes after {STEPS*DT*1e9:.1f} ns, J in 10^12 A/m2:")
print("I inverted; N no output yet; P down domain passed, not kept; U unwound")
for i, a in enumerate(dampings):
    part = codes[i * len(scan):(i + 1) * len(scan)]
    print(f"  damping {a:.1f}: "
          + ", ".join(f"{j/1e12:.1f} {c}" for j, c in zip(scan, part)))
print(f"  {WIDE*1e9:.0f} nm, D {WIDE_D*1e3:.1f} mJ/m2, damping {row_alpha[-1]:.1f}: "
      + ", ".join(f"{j/1e12:.1f} {c}" for j, c in zip(wide_scan, codes[n_main:])))
print(f"working point: damping {alpha_use:.1f}, J {J_use/1e12:.1f} 10^12 A/m2")
chosen = best * len(scan) + int(np.argmin(abs(scan - J_use)))
cases = (("first input", m0[:, [chosen]], final[:, [chosen]]),
         ("reversed input", check0[:, [0]], check1[:, [0]]),
         ("first input, D=0", check0[:, [1]], check1[:, [1]]))
for name, before, after in cases:
    (a, b), (c, d) = levels(before), levels(after)
    print(f"{name}: m_z in,out {a[0]:+.2f},{b[0]:+.2f} -> {c[0]:+.2f},{d[0]:+.2f}")
show("torque field at working point", FORCE_PER_J * J_use / MS * 1e3, "mT", 1)
show("preference for whole cross-section", gate_energy / sc.e, "eV", 2)
show("same, over kT at 300 K", gate_energy / (sc.k * TEMPERATURE), "(no unit)", 0)
show("neglected nonlocal dipolar if film were infinitely wide, opposite-parallel", dipolar * 1e3, "mJ/m2")
show("preference lost if D is 20% lower inside", weaker_dmi * 1e3, "mJ/m2")
show("Oersted field, 5 nm metal", oersted * 1e3, "mT", 2)
print(f"heating inputs: {RHO*1e8:.0f} uOhm cm, {HEAT_CAPACITY/1e6:.0f} MJ/(m3 K)")
show("heating without heat loss", heating, "K/ns", 1)
print("no test failed")
```

Running it gives:

```
A 16 pJ/m; K 0.15, k 0.05 MJ/m3
D 1.8 mJ/m2; Ms 1.0 MA/m; film 1.5 nm
region 10 nm; track 200 nm; spin Hall 0.15
wall width parameter sqrt(A/K): 10.33 nm
wall energy without DMI 4sqrt(AK): 6.197 mJ/m2
DMI gain of a half-turn pi*D: 5.655 mJ/m2
free-wall energy with DMI: 0.542 mJ/m2
critical DMI of plain track 4sqrt(AK)/pi: 1.972 mJ/m2
edge angle theta_b: 65.38 degrees
E1, quadrature: 4.326 mJ/m2
E1, grid minimum: 4.325 mJ/m2
E2 of 30 nm region, quadrature: 10.697 mJ/m2
E2 of 30 nm region, symmetric grid minimum: 10.696 mJ/m2
30 nm contact energy E2-E1-4sqrt(AK): 2.617 mJ/m2
preference for opposite domains: 1.328 mJ/m2
opposite state, 3-component energy: -1.324 mJ/m2
parallel state, 3-component energy: 0.000 mJ/m2
mean m_x of the two cells beside the center, up on left and down on right: -0.994 (no unit)
parallel minus (held + emitted wall): 0.787 mJ/m2
lower width for opposite preference: 2.73 nm
width limit of uniform parallel state: 37.47 nm
in-plane twist estimate pi^2*A/w: 15.791 mJ/m2
edge-force identity, left side pi*f: 59.136 kJ/m3
edge-force identity, right side: 58.998 kJ/m3
single-wall threshold f1: 37.65 kJ/m3
two-wall threshold f2: 22.74 kJ/m3
upper bound on f1: 63.66 kJ/m3
upper bound on f2: 31.83 kJ/m3
planar lower current J2: 0.691 10^12 A/m2
planar upper current J1: 1.144 10^12 A/m2
LLG outcomes after 3.5 ns, J in 10^12 A/m2:
I inverted; N no output yet; P down domain passed, not kept; U unwound
  damping 0.3: 0.7 I, 0.8 I, 0.9 P, 1.0 P, 1.2 P, 1.4 P
  damping 0.5: 0.7 I, 0.8 I, 0.9 I, 1.0 I, 1.2 P, 1.4 P
  damping 1.0: 0.7 N, 0.8 I, 0.9 I, 1.0 I, 1.2 P, 1.4 P
  30 nm, D 1.6 mJ/m2, damping 0.3: 0.8 U, 1.0 U, 1.4 U
working point: damping 0.3, J 0.8 10^12 A/m2
first input: m_z in,out -1.00,+1.00 -> +1.00,-1.00
reversed input: m_z in,out +1.00,-1.00 -> -1.00,+1.00
first input, D=0: m_z in,out -1.00,+1.00 -> -0.99,+1.00
torque field at working point: 26.3 mT
preference for whole cross-section: 2.49 eV
same, over kT at 300 K: 96 (no unit)
neglected nonlocal dipolar if film were infinitely wide, opposite-parallel: -1.850 mJ/m2
preference lost if D is 20% lower inside: 0.309 mJ/m2
Oersted field, 5 nm metal: 2.51 mT
heating inputs: 30 uOhm cm, 3 MJ/(m3 K)
heating without heat loss: 64.0 K/ns
no test failed
```
